# Tunnelling through an image-rounded contact barrier: dependence on the near-metal cutoff

A calculation of tunnel current through a metal-semiconductor contact needs a decision about the first few bohr beside the metal. The image potential diverges there, so the code must stop it at some distance \(a\). Can \(a\) be treated like a grid spacing and reduced until the answer settles, or is it a physical input to be reported with the result? The answer depends on what replaces the image potential inside the cutoff. With one replacement the transmission has no plateau and falls to zero as \(a\) shrinks. With others it can have a long plateau before a very slow formal decay, and the plateau height still depends on the description of the metal.

## Model and closures

Hartree atomic units are used. Energies are measured from the metal Fermi level, and \(x\) is the distance from the image plane into the semiconductor. The electron has one mass \(m\) everywhere, moves in one dimension and stays coherent.

An electron at \(x\), in a medium of relative permittivity \(\epsilon\), faces an image charge of opposite sign at \(-x\). The separation is \(2x\), so the attractive force is \(1/[\epsilon(2x)^2]\). The energy is minus the work needed to remove the electron to infinity:
\[
-\int_x^\infty\frac{dx'}{4\epsilon x'^2}=-\frac{Z}{x},\qquad Z=\frac1{4\epsilon}.
\]
With a bare barrier \(\Phi\) and a uniform slope \(F\),
\[
V(x)=\Phi-Fx-\frac Zx,\qquad a<x<L .
\]
Beyond \(L\) the collector is flat at \(V(L)\), and \(E>V(L)\) is required. Setting \(V'=-F+Z/x^2=0\) puts the maximum at \(x_m=\sqrt{Z/F}\). Both subtracted terms equal \(\sqrt{ZF}\) there, so the barrier is lowered by \(2\sqrt{ZF}\).

Three closures are compared:

- **Following floor:** \(V=V(a)\) for all \(x<a\), including the metal.
- **Step:** \(V=-U\) for \(x<a\), where \(-U\) is a fixed metal band bottom.
- **Cap:** \(V=V(a)\) for \(0<x<a\), and \(V=-U\) for \(x<0\).

The step removes a layer of semiconductor as \(a\) grows. The cap keeps the layer and flattens its potential.

The example uses round model parameters: \(m=0.2\), \(\epsilon=10\), \(\Phi=0.025\) hartree (0.680 eV), \(F=2\times10^{-4}\) hartree/bohr (\(1.03\times10^8\) V/m), \(U=0.3\) hartree, \(L=200\) bohr and \(E=0.010\) hartree. Then \(Z=0.025\) hartree bohr, \(x_m=\sqrt{0.025/0.0002}=11.2\) bohr, and the lowering is \(2\sqrt{0.025\times0.0002}=0.00447\) hartree, or 0.122 eV. A field of about 1 MV/cm is above the avalanche breakdown field of lightly doped Si or GaAs; it occurs in heavily doped contacts or wide-gap materials, and in a doped depletion layer the field is not uniform, so the constant slope is a model choice.

## Why the WKB exponent gives false reassurance

Below the barrier top the classical turning points satisfy
\[
\Phi-E-Fx-\frac Zx=\frac{-Fx^2+(\Phi-E)x-Z}{x}
=\frac{F(x-x_1)(x_2-x)}x .
\]
The last form follows from factoring the quadratic, with \(x_1+x_2=(\Phi-E)/F\) and \(x_1x_2=Z/F\). The WKB action is
\[
S=\int_{x_1}^{x_2}\sqrt{2m(V-E)}\,dx,\qquad T_{\rm WKB}=e^{-2S}.
\]
The integrand has square-root endpoints. Put \(w=x_2-x_1\) and \(x=x_1+w\sin^2\theta\). Then \(x-x_1=w\sin^2\theta\), \(x_2-x=w\cos^2\theta\) and \(dx=2w\sin\theta\cos\theta\,d\theta\), so
\[
S=2w^2\sqrt{2mF}\int_0^{\pi/2}
\frac{\sin^2\theta\cos^2\theta}{\sqrt{x(\theta)}}\,d\theta .
\]
This integrand is smooth and suits Gauss-Legendre quadrature.

If \(a<x_1\), the forbidden interval contains no trace of the cutoff, so \(S\) is independent of \(a\). Here \(x_1=1.71\) bohr, \(x_2=73.3\) bohr and \(S=3.382\), hence \(T_{\rm WKB}=e^{-6.763}=1.16\times10^{-3}\) for every smaller cutoff.

That constancy says nothing about reflection in the inner well. Near the metal the local wave number is \(k\simeq\sqrt{\beta/x}\), with
\[
\beta=2mZ=\frac{m}{2\epsilon}.
\]
WKB needs \(|d(1/k)/dx|=1/(2\sqrt{\beta x})\ll1\), or \(x\gg1/(4\beta)\). With \(\beta=0.01\) bohr\(^{-1}\) this length is 25 bohr, far beyond \(x_1\). The whole phase accumulated between 0 and \(x_1\) is 0.20 rad, a small part of one oscillation. The wave equation itself must be solved.

## One inward sweep for all cutoffs

Write \(\phi=d\psi/dx\). The Schrödinger equation gives \(\phi'=2m(V-E)\psi\). Beyond \(L\) there is an outgoing wave of unit amplitude, so
\[
\psi(L)=1,\qquad \phi(L)=ik_R,\qquad k_R=\sqrt{2m[E-V(L)]}.
\]
Neither these values nor the equation for \(x>a\) contains \(a\). One integration towards the metal therefore supplies \(\psi(a)\) and \(\phi(a)\) for every cutoff.

The variable \(s=\ln x\), with \(dx=x\,ds\), removes the singular coefficient:
\[
\frac{d\psi}{ds}=x\phi,\qquad
\frac{d\phi}{ds}=2m\left[(\Phi-E)x-Fx^2-Z\right]\psi .
\]
As \(x\to0\) the second right-hand side tends to \(-\beta\psi\), which is finite.

The flux gives a check. Since \(V\) is real,
\[
\frac{d}{dx}\operatorname{Im}(\psi^*\phi)
=\operatorname{Im}\left[|\phi|^2+2m(V-E)|\psi|^2\right]=0,
\]
and the value at \(L\) gives \(\operatorname{Im}(\psi^*\phi)=k_R\) everywhere.

### Matching to the metal

Let the metal have wave number \(k\), and write its wave as \(Ae^{ikx}+Be^{-ikx}\). At the interface, adding \(\psi\) and \(\phi/(ik)\) cancels the reflected part and leaves twice the incident part. Thus
\[
|A|^2=\frac14\left|\psi+\frac{\phi}{ik}\right|^2
=\frac{|k\psi-i\phi|^2}{4k^2}.
\]
Expand the square:
\[
|k\psi-i\phi|^2=k^2|\psi|^2+|\phi|^2+2k\operatorname{Re}(-i\psi^*\phi).
\]
Because \(\operatorname{Re}(-iz)=\operatorname{Im}z\), the last term is \(2kk_R\). The ratio of transmitted to incident flux is \(k_R/(k|A|^2)\), so
\[
T=\frac{4kk_R}{D},\qquad
D=k^2|\psi|^2+|\phi|^2+2kk_R .
\]

For the following floor, \(k^2=k(a)^2=2m[E-V(a)]\), which must be positive. For the step, \(k=k_M=\sqrt{2m(E+U)}\). Both use \(\psi(a),\phi(a)\). For the cap, let \(q^2=2m[E-V(a)]\), of either sign, and first carry the wave to \(x=0\):
\[
\psi(0)=\cos(qa)\,\psi(a)-\frac{\sin(qa)}q\phi(a),
\]
\[
\phi(0)=q\sin(qa)\,\psi(a)+\cos(qa)\,\phi(a).
\]
These are the constant-potential solution and its derivative, evaluated a distance \(a\) to the left. The matching formula then applies with \(k=k_M\).

### Pseudocode

```
for each energy E:
    require E > V(L) and E > -U
    kR = sqrt(2m(E - V(L)))
    integrate (psi, phi) from s = ln L to ln a_min,
        starting at (1, i kR); keep dense output
    for each cutoff a:
        psi, phi = solution at ln a
        following floor:
            if E <= V(a): report "no incident wave"
            else: match with k(a)
        step: match with kM
        cap:  carry psi, phi to x = 0; match with kM
```

## The formal limit of zero cutoff

Near the metal \(\phi'\simeq-\beta\psi/x\). This makes \(\phi\) grow logarithmically. A logarithm is integrable, so \(\psi\) tends to a finite value \(\psi_0\). Integrating \(\phi'\) inward gives
\[
\phi(a)=C+\beta\psi_0\ln(\ell/a)+\cdots,\qquad \ell=1\ \text{bohr},
\]
where the omitted terms vanish with \(a\). The value \(\psi_0\) cannot be zero: \(\psi\) would then vanish as \(a\), up to logarithms, and \(\psi^*\phi\) would vanish too, contradicting the flux \(k_R>0\).

**Following floor.** Here \(k(a)^2\to\beta/a\), which outgrows the squared logarithm in \(|\phi|^2\). Hence \(D\to k(a)^2|\psi_0|^2\) and
\[
T_{\rm follow}\to\frac{4k_R}{k(a)|\psi_0|^2}
=\frac{4k_R}{|\psi_0|^2}\sqrt{\frac a\beta}.
\]
The incident electron becomes ever faster, and the mismatch with the finite wave at the interface reflects it. The computed values are \(2.25\times10^{-5}\) at \(a=10^{-4}\) bohr and \(2.25\times10^{-7}\) at \(10^{-8}\) bohr: four decades in \(a\), two in \(T\).

At the other end, \(a\to x_1\), the incident wave number goes to zero while \(\phi\) does not, so \(T\) vanishes again. This closure therefore has a maximum in between and no plateau. It gives \(2.22\times10^{-3}\) at 1 bohr and \(7.27\times10^{-4}\) at 0.1 bohr. A code that cuts off the potential array and attaches a lead at its last value has made this choice.

**Fixed floor.** Now \(k_M\) stays finite, and eventually \(|\phi|^2\) dominates \(D\):
\[
T_{\rm step}\to\frac{4k_Mk_R}{\beta^2|\psi_0|^2\ln^2(\ell/a)} .
\]
The formal limit is again zero, but the approach is very slow. The cap behaves in the same way. For small \(a\), \(q^2a\simeq\beta\), so \(\phi(0)\simeq\phi(a)+\beta\psi_0\). That adds one to the logarithm, so a cap of small width \(a\) acts like a step at \(a/e\).

## How long the plateau lasts

For small \(a\) write \(\phi/\psi_0=\rho+i\eta\). The flux fixes \(\eta=k_R/|\psi_0|^2\). Let \(a_{\max}\) be the cutoff at which \(\rho=0\); if \(a_{\max}\ll\beta/k_M^2\), which is 0.08 bohr in the example, the variation of \(|\psi|^2\) can be neglected and the logarithmic law gives \(\rho=\beta\ln(a_{\max}/a)\). Then
\[
D=|\psi_0|^2\left[k_M^2+\rho^2+\eta^2+2k_M\eta\right],
\]
and, using \(k_R=\eta|\psi_0|^2\),
\[
T_{\rm step}=\frac{4k_M\eta}{(k_M+\eta)^2+\beta^2\ln^2(a_{\max}/a)} .
\]
This is a Lorentzian in the logarithm of the cutoff. It falls to half its maximum when
\[
\ln\frac{a_{\max}}{a_{\rm half}}=\frac{k_M+\eta}{\beta}
\simeq\frac{k_M}{\beta}=2\epsilon\sqrt{\frac{2(E+U)}m},
\]
where the approximation needs \(\eta\ll k_M\). In the example \(\eta/k_M\simeq1.6\times10^{-4}\). The condition becomes poorer as the barrier becomes transparent and \(\eta\) grows. It can also fail if \(E\) lies very close to the metal band bottom, where \(k_M\) is itself small.

In the example \(k_M=0.352\) bohr\(^{-1}\), so the estimate is \(0.352/0.01=35.2\). The numerical solution has its maximum at \(2.85\times10^{-3}\) bohr and half of it at \(1.4\times10^{-18}\) bohr, a logarithmic distance of 35.2. The formal zero is thus irrelevant to any physical cutoff in this contact.

The plateau is not guaranteed elsewhere. With \(\epsilon=1\), \(m=1\) and the same \(E+U=0.31\) hartree, the estimate is \(2\sqrt{0.62}=1.6\), which points to a width of the order of one decade in \(a\) (\(\ln 10=2.3\)). The small-\(a\) formula is then a warning more than a prediction, but no long plateau should be expected.

## Sensitivity at usable cutoffs

### Step closure

Differentiate \(D\) at fixed \(k_M\), using \(\psi'=\phi\) and \(\phi'=-k(a)^2\psi\):
\[
\frac{d|\psi|^2}{da}=2\operatorname{Re}(\psi^*\phi),\qquad
\frac{d|\phi|^2}{da}=-2k(a)^2\operatorname{Re}(\psi^*\phi).
\]
The flux term is constant, and \(\ln T\) contains \(-\ln D\). Therefore
\[
\frac{d\ln T_{\rm step}}{da}
=-\frac{2\operatorname{Re}(\psi^*\phi)\,[k_M^2-k(a)^2]}{D}.
\]
At \(a=1\) bohr this gives 0.104 bohr\(^{-1}\), in agreement with a finite difference of the computed transmission. The sign is positive because \(|\psi|\) still falls away from the metal, and moving the metal edge outward removes part of that decay.

The derivative vanishes at two kinds of point. The first is the junction cutoff \(a_c\), where \(V(a_c)=-U\) and \(k(a_c)=k_M\). Neglecting the tiny field term, \(a_c\simeq Z/(\Phi+U)=0.025/0.325=0.077\) bohr. All three closures are the same potential there, with \(T=6.35\times10^{-4}\). Since \(\operatorname{Re}(\psi^*\phi)\) is still negative, the bracket changes sign so that \(a_c\) is a minimum. The second is \(\operatorname{Re}(\psi^*\phi)=0\), the maximum \(a_{\max}\). These roles hold while \(a_{\max}<a_c\), as at this energy; nearer the barrier top \(a_{\max}\) can exceed \(a_c\), and the maximum and minimum change places. The two extrema differ by 0.5 percent of the value at \(a_c\).

The junction cutoff is a convenient reference, since it removes the potential jump. At 0.077 bohr it is far below atomic spacing, however, and being stationary does not make it the physical answer.

### Cap closure

For small \(a\) use \(q^2\simeq\beta/a\) and expand the transfer formulas:
\[
\psi(0)\simeq\psi-a\phi-\tfrac12\beta a\psi,\qquad
\phi(0)\simeq\phi+\beta\psi ,
\]
with \(\psi,\phi\) on the right taken at \(a\). Differentiate with \(\psi'=\phi\), \(\phi'\simeq-\beta\psi/a\). In the first expression, \(\phi\) from \(\psi'\) cancels \(-\phi\) from \(-a\phi\). The remaining part of that term is \(-a\phi'=\beta\psi\), and the last term contributes \(-\beta\psi/2\). To leading order, after multiplying by \(a\),
\[
\frac{d\psi(0)}{d\ln a}\simeq\frac{\beta a}{2}\psi,\qquad
\frac{d\phi(0)}{d\ln a}\simeq-\beta\psi .
\]
Inserting these in \(dD/d\ln a=2k_M^2\operatorname{Re}(\psi^*d\psi/d\ln a)+2\operatorname{Re}(\phi^*d\phi/d\ln a)\) gives
\[
\frac{d\ln T_{\rm cap}}{d\ln a}\simeq
-\frac{\beta\left[k_M^2a|\psi|^2-2\operatorname{Re}(\psi^*\phi)\right]}D ,
\]
where \(\phi\) is the value at \(x=0\), and \(\psi\) may be taken there too. The conditions are \(a\ll x_1\), which justifies \(q^2\simeq\beta/a\), together with \(\beta a\ll1\) and \(a|\phi/\psi|\ll1\). At \(a=0.1\) bohr the formula gives \(-0.0051\), as does direct differentiation.

Every term carries the factor \(\beta\), because a cap changes the image potential in a thin layer, whereas a step removes the layer itself. In the example the cap is the less sensitive closure at cutoffs from about 1 to 10 bohr. Close to \(a_c\) the order is reversed, because the slope of the step result vanishes there.

### Reading the numbers

The transmissions at larger cutoffs, in units of \(10^{-4}\), are:

| \(a\) (bohr) | Step | Cap |
|---:|---:|---:|
| 5 | 11.0 | 5.94 |
| 2 | 7.64 | 6.12 |
| 1 | 6.84 | 6.20 |
| 0.5 | 6.52 | 6.26 |

Relative to the reference 6.35, the step is 20 percent high at 2 bohr and the cap 4 percent low. At 5 bohr the step is 1.9 times the cap. Cutoffs of several bohr are where an atomic interface would plausibly end the continuum image law, and in this example the choice between step and cap matters more there than at small cutoffs.

The metal floor matters as well. When \(k_M\) greatly exceeds \(|\phi/\psi|\), the first term of \(D\) dominates and \(T\simeq4k_R/(k_M|\psi|^2)\), proportional to \((E+U)^{-1/2}\). For the cap at 1 bohr, raising \(U\) from 0.15 to 0.60 hartree reduces \(T\) from \(8.49\times10^{-4}\) to \(4.46\times10^{-4}\), a factor of 1.90. The power law predicts \(\sqrt{0.61/0.16}=1.95\). The difference has the sign expected from the neglected \(|\phi|^2\), which matters more for the shallower floor. Refining \(a\) within the plateau does not remove this dependence.

Without the image force the transmission is \(3.45\times10^{-4}\), so the image potential raises the reference by a factor of 1.84. The WKB value exceeds the same reference by a factor of 1.82. In this example the error of the bare WKB exponential is as large as the effect being studied.

No constant factor repairs it. The ratio of WKB to full transmission is 1.26 at \(E=0\), 1.82 at 0.010 hartree and 3.73 at 0.018 hartree. The excess of the step closure at 2 bohr also varies, from 32 to 20 to 6 percent. An energy-integrated current therefore needs its own cutoff study, with the sweep repeated at each energy.

## Cost, stability and failure modes

For \(N_E\) energies and \(N_a\) cutoffs the method needs \(N_E\) integrations and \(N_EN_a\) cheap matchings. The integration range is \(\ln(L/a_{\min})\), so each further decade of cutoff adds 2.3 to the range of \(s\). A uniform grid would need a spacing well below \(a_{\min}\) throughout the barrier.

Inward integration is the stable direction. The wanted solution grows towards the metal, so an admixture of the other solution loses weight. Integrating the same wave outward would amplify that admixture. For a very thick barrier \(|\psi|\) may overflow. In that case rescale \(\psi\) and \(\phi\) together, record the logarithm of the factor, and restore it in \(\ln D\), so that \(D\) itself need not be formed.

The flux check has a limit of its own. \(\operatorname{Im}(\psi^*\phi)\) is a small difference of large products when \(T\) is small, so its relative rounding error grows roughly as \(1/T\). The matching formula avoids this loss by inserting \(k_R\) analytically.

For the example energy, the closures were tested against a finite-difference Green function with matched leads, at cutoffs of 0.05, 0.5 and 5 bohr wherever an incident wave exists. The largest relative deviation was \(1.4\times10^{-5}\). The sweep without image force was tested against Airy functions. These tests concern the solution of the model, not its truth for a real interface.

The following cases need explicit handling:

- If \(E\le V(a)\), the following floor carries no incident wave. Its transmission is undefined and should not be stored as zero.
- If \(q\) is close to zero in the cap, replace \(\sin(qa)/q\) by its series, \(a-q^2a^3/6\).
- Above the barrier top there is no forbidden interval. The roots \(x_1,x_2\) are then complex or negative, and the action formula fails. The sweep remains valid.
- If \(a\) is comparable with \(x_m\), the small-\(a\) formulas do not apply. Once \(a\) exceeds \(x_m\), the cutoff also removes the barrier maximum at \(x_m\) and lowers the top.
- If metal and semiconductor have different masses, the matching must be rederived from the corresponding flux. With \(\psi\) and \(\psi'/m\) continuous and a metal mass \(m_M\), the step and cap formulas keep their form with \(k_M\) replaced by \((m/m_M)\sqrt{2m_M(E+U)}\). For \(m_M=1\) this is \(0.2\sqrt{0.62}=0.157\) bohr\(^{-1}\) instead of 0.352, so the logarithmic half-width drops from 35 to about 16 and the plateau height roughly doubles. The numbers above belong to the shared mass.

The model also omits atomic structure, the dynamics of the image response, scattering and transverse motion. It keeps a parabolic band throughout the image well, although the local kinetic energy is about 1 eV at 0.5 bohr and 8.4 eV at \(a_c\), outside or at the edge of the range of an effective mass; results at such cutoffs describe the model equation, not a real band. A practical report should state the closure, \(a\) and \(U\), and give the change in the final current when each is varied over its plausible range. A plateau at cutoffs far below atomic spacing shows only that the result is insensitive to \(a\) in that range; it does not determine the interface potential. The full set of values is in the numerical output below.

## Computed values

```
mass 0.2 m_e; permittivity 10.0; L 200.0 bohr
PHI 0.025 hartree = 0.6803 eV; U 0.3 hartree
F 2.0e-04 hartree/bohr = 1.0284e+08 V/m
energy E 0.01 hartree; Z 0.025 hartree bohr
beta 0.0100 1/bohr; k_metal 0.35214 1/bohr
k_right 0.10025 1/bohr
barrier maximum at 11.180 bohr
lowering 0.004472 hartree = 0.1217 eV
turning points 1.7054 and 73.2946 bohr
WKB action 3.38167; WKB T 1.15536e-03
WKB phase between 0 and x1: 0.2045 rad
T without image force 3.44954e-04
largest relative deviation from grid solution 1.4e-05
a/bohr    T follow     T step       T cap        WKB step
1.0e+01  nan  2.06134e-03  5.80196e-04  2.9912e-03
5.0e+00  nan  1.10159e-03  5.93642e-04  1.5877e-03
2.0e+00  nan  7.64295e-04  6.11613e-04  1.1690e-03
1.0e+00  2.2190e-03  6.84027e-04  6.20493e-04  1.1554e-03
5.0e-01  1.6804e-03  6.51839e-04  6.26479e-04  1.1554e-03
2.0e-01  1.0440e-03  6.37690e-04  6.31698e-04  1.1554e-03
1.0e-01  7.2730e-04  6.35283e-04  6.34359e-04  1.1554e-03
1.0e-02  2.2548e-04  6.37571e-04  6.38247e-04  1.1554e-03
1.0e-04  2.2486e-05  6.32625e-04  6.28765e-04  1.1554e-03
1.0e-08  2.2486e-07  5.66346e-04  5.55961e-04  1.1554e-03
(nan: no propagating wave on the metal side)
junction cutoff a_c 0.07693 bohr; T there 6.35153e-04
minimum of T step found at 0.07693 bohr
plateau maximum at a 2.847e-03 bohr; T 6.38308e-04
half of maximum at a 1.436e-18 bohr
ln(a_max/a_half) 35.223; k_metal/beta 35.214
dlnT/da step, a=1 bohr: formula 0.10368, numeric 0.10368 1/bohr
dlnT/dln a cap, a=0.1 bohr: formula -5.098e-03, numeric -5.089e-03
metal floor U/hartree and T cap at a = 1 bohr:
  0.15  8.48960e-04
  0.30  6.20493e-04
  0.60  4.46411e-04
E/hartree  T at a_c    step(2)/T  cap(2)/T  WKB/T  (a=2 bohr)
0.000  1.08156e-07  1.3209  0.9503  1.2644
0.010  6.35153e-04  1.2033  0.9629  1.8190
0.018  7.25935e-02  1.0620  0.9810  3.7289
```
